# Exponential magnetization correlations in a single-domain magnet without anisotropy

## A magnet turned by separate kicks

Let a unit vector $\mathbf m$ receive one small kick in every interval $\Delta t$. Each kick turns it through an angle $\delta$, in a direction chosen at random around the present $\mathbf m$. After one kick the component along the old direction is $\cos\delta$. The sideways component averages to zero, because all sideways directions are equally likely. Hence the mean of the new vector, given the old one, is $\langle\cos\delta\rangle\,\mathbf m$. After $n$ independent kicks,

$$\langle \mathbf m_n\cdot\mathbf m_0\rangle=\langle\cos\delta\rangle^n .$$

If each of the two sideways displacements has variance $2D\Delta t$, then $\langle\delta^2\rangle=4D\Delta t$ and $\langle\cos\delta\rangle\simeq1-2D\Delta t$. With $n=t/\Delta t$ and $\Delta t\to0$, the correlation becomes $e^{-2Dt}$.

The exponential thus comes from two facts: the kicks have no memory, and no direction is preferred. What remains is to find $D$ for a real magnetic moment, whose damping also fixes the strength of its thermal kicks.

## Setting and result

The magnet has a fixed total moment $\mu=M_sV$, with $M_s$ the saturation magnetization and $V$ the volume. Its direction obeys the stochastic Gilbert equation

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf H+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad \mathbf H=\mathbf B+\mathbf b(t). \tag{1}$$

Here $\gamma>0$ is in rad s$^{-1}$ T$^{-1}$, $\alpha>0$ is the Gilbert damping, and $\mathbf B$ and $\mathbf b$ are in tesla. The thermal field is Gaussian and white,

$$\langle b_i(t)b_j(t')\rangle=2q\,\delta_{ij}\,\delta(t-t'),$$

and (1) is read in the Stratonovich sense, so the ordinary chain rule holds and $|\mathbf m|=1$ is kept. The bath is classical, at temperature $T$.

**Theorem.** If the energy does not depend on the direction of $\mathbf m$, and no field or spin torque acts, then in equilibrium

$$\langle m_i(t)m_j(0)\rangle=\frac{\delta_{ij}}3e^{-|t|/\tau},\qquad \langle\mathbf m(t)\cdot\mathbf m(0)\rangle=e^{-|t|/\tau},$$

$$\boxed{\;\tau=\frac{(1+\alpha^2)\,\mu}{2\alpha\gamma k_BT}\;}$$

"No anisotropy" includes shape anisotropy: crystal, interface and magnetostatic terms must cancel in the total energy.

## Three lemmas

**Lemma 1.** With $\gamma'=\gamma/(1+\alpha^2)$, equation (1) is equivalent to

$$\dot{\mathbf m}=-\gamma'\left[\mathbf m\times\mathbf H+\alpha\,\mathbf m\times(\mathbf m\times\mathbf H)\right]. \tag{2}$$

*Proof.* Equation (1) gives $\mathbf m\cdot\dot{\mathbf m}=0$, so $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$. Taking the cross product of $\mathbf m$ with (1),

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf H)-\alpha\dot{\mathbf m}.$$

Put this into the last term of (1):

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf H-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf H)-\alpha^2\dot{\mathbf m}.$$

Moving $\alpha^2\dot{\mathbf m}$ to the left and dividing by $1+\alpha^2$ gives (2). The steps can be reversed. ∎

**Lemma 2.** The thermal field produces isotropic diffusion on the unit sphere, with coefficient

$$D=\frac{\gamma^2q}{1+\alpha^2}. \tag{3}$$

*Proof.* At a point $\mathbf m$ choose tangent unit vectors with $\mathbf e_1\times\mathbf e_2=\mathbf m$. Then $\mathbf m\times\mathbf e_1=\mathbf e_2$ and $\mathbf m\times\mathbf e_2=-\mathbf e_1$. For a field with tangent components $b_1,b_2$,

$$\mathbf m\times\mathbf b=b_1\mathbf e_2-b_2\mathbf e_1,\qquad \mathbf m\times(\mathbf m\times\mathbf b)=-b_1\mathbf e_1-b_2\mathbf e_2 .$$

The random velocity in (2) therefore has components

$$v_1=\gamma'(b_2+\alpha b_1),\qquad v_2=\gamma'(-b_1+\alpha b_2).$$

The components of $\mathbf b$ are independent and equally strong. Thus $v_1$ and $v_2$ each have correlation $2q\gamma'^2(1+\alpha^2)\delta(t-t')$, while their cross-correlation is proportional to $-\alpha+\alpha=0$. Setting the strength equal to $2D$ gives (3).

A first-order term might still accompany the second derivatives in the diffusion operator. At each $\mathbf m$ it would define a tangent vector. The law of the noise does not change under rotations, so that vector would have to be unchanged by rotations about $\mathbf m$. A nonzero tangent vector is not, so the term vanishes. The operator is $D\nabla^2$, with $\nabla^2$ the Laplacian on the sphere. ∎

**Lemma 3.** Thermal equilibrium requires

$$D=\frac{\alpha\gamma k_BT}{(1+\alpha^2)\mu},\qquad q=\frac{\alpha k_BT}{\gamma\mu}. \tag{4}$$

*Proof.* Without a field every $D$ leaves the uniform distribution stationary, so equilibrium at $\mathbf B=0$ cannot fix $D$. Apply a constant trial field, with energy $E=-\mu\,\mathbf m\cdot\mathbf B$. Its tangent part is $\mathbf B_t=\nabla(\mathbf m\cdot\mathbf B)=-\nabla E/\mu$, and $\mathbf m\times(\mathbf m\times\mathbf B)=-\mathbf B_t$. The drift from (2) is

$$\mathbf v=-\gamma'\,\mathbf m\times\mathbf B-\frac{\alpha\gamma'}\mu\nabla E,$$

and the probability density $P$ obeys

$$\partial_tP=-\nabla\cdot(\mathbf vP)+D\nabla^2P. \tag{5}$$

Insert $P\propto e^{-E/k_BT}$, for which $\nabla P=-P\nabla E/k_BT$. The precessional flux has no divergence: $\mathbf m\times\mathbf B$ is the velocity field of a rigid rotation, and it is perpendicular to $\nabla P$. The other flux is

$$-\frac{\alpha\gamma'}\mu P\nabla E-D\nabla P=\left(\frac D{k_BT}-\frac{\alpha\gamma'}\mu\right)P\nabla E .$$

Its divergence must vanish. Since $\int E\,\nabla\cdot(P\nabla E)\,d\Omega=-\int P|\nabla E|^2d\Omega\neq0$, the bracket must be zero. This gives $D$, and (3) then gives $q$. The noise belongs to the bath, so its strength remains when the trial field is removed. ∎

Damping appears in the numerator of $D$. A weakly damped moment is weakly coupled to the bath and is kicked less, so it keeps its direction longer.

## Proof of the theorem

With $\mathbf B=0$, (5) becomes $\partial_tP=D\nabla^2P$. For $m_z=\cos\theta$,

$$\nabla^2\cos\theta=\frac1{\sin\theta}\frac d{d\theta}\left(-\sin^2\theta\right)=-2\cos\theta .$$

By rotation, $\nabla^2m_i=-2m_i$ for every component. Let the magnet start at a given $\mathbf m(0)$. Two integrations by parts, without boundary terms because the sphere is closed, give

$$\frac d{dt}\langle m_i\rangle=D\int m_i\nabla^2P\,d\Omega=D\int P\,\nabla^2m_i\,d\Omega=-2D\langle m_i\rangle .$$

The conditional mean is therefore $m_i(0)e^{-2Dt}$ for $t\ge0$. Multiply by $m_j(0)$ and average over the uniform equilibrium distribution. By symmetry $\langle m_im_j\rangle=c\,\delta_{ij}$, and the trace gives $3c=1$. This is the stated correlation with $\tau=1/(2D)$, and (4) gives the boxed formula. Stationarity extends it to negative times. ∎

The law was compared with a direct simulation of (2) with the noise strength (4). It used 20,000 copies started along $+z$, steps of $0.005\tau$, and $\alpha=0.2$ and $1.0$. At $t=\tau$ the mean $m_z$ was 0.368 and 0.370 respectively, against $e^{-1}=0.368$.

**Remark 1: parameters.** At fixed $\alpha$, $\tau\propto\mu/T$. There is no barrier and hence no activation exponential. In a material $M_s$ and $\alpha$ also vary with temperature, and their values at the actual $T$ belong in the formula. For $\alpha\ll1$, $\tau\simeq\mu/(2\alpha\gamma k_BT)$. Since $(1+\alpha^2)/\alpha$ has derivative $1-1/\alpha^2$, the shortest time occurs at $\alpha=1$ and equals $\mu/(\gamma k_BT)$.

**Remark 2: even signals.** For $P_2(x)=(3x^2-1)/2$ with $x=\cos\theta$, $\nabla^2P_2=\frac d{dx}[(1-x^2)3x]=3-9x^2=-6P_2$. A signal proportional to $P_2(m_z)$ thus decays as $e^{-6Dt}=e^{-3t/\tau}$, three times faster than $m_z$.

## When the energy is not quite isotropic

Let $T_i$ be the integral from $0$ to $\infty$ of the correlation of $m_i$, divided by its initial value. The theorem gives $T_i=\tau$. For a function $f(\mathbf m)$, the mean changes at the rate $\langle Lf\rangle$, with $Lf=D\nabla^2f+\mathbf v\cdot\nabla f$.

**Proposition 1 (weak field).** For a field $B$ along $z$ with $\xi=\mu B/k_BT\ll1$, to leading order in $\xi$ at fixed $\xi/\alpha$,

$$\frac{T_x}\tau=\frac1{1+(\xi/2\alpha)^2}.$$

*Proof.* Let $m_+=m_x+im_y$. The precessional drift $-\gamma'\mathbf m\times\mathbf B$ contributes $-\gamma'B(m_y-im_x)=i\gamma'Bm_+$. The damping drift $\alpha\gamma'\mathbf B_t$ contributes $-\alpha\gamma'Bm_zm_+$. By (4), $\alpha\gamma'B=D\xi$, so

$$Lm_+=\left(-2D+i\frac{D\xi}\alpha\right)m_+-D\xi\,m_zm_+ . \tag{6}$$

The last term is small compared with $2Dm_+$ and is dropped. The precession term is larger by $1/\alpha$ and stays. The normalized correlation of $m_x$ is then $e^{-t/\tau}\cos\omega t$ with $\omega\tau=\xi/(2\alpha)$, whose integral is $\tau/(1+\omega^2\tau^2)$. ∎

A field energy far below $k_BT$ can therefore still spoil the exponential. The transverse components need $\xi\ll2\alpha$ as well as $\xi\ll1$, and at low damping the first is the stricter condition.

**Proposition 2 (weak uniaxial anisotropy).** Let the energy be $-KVm_z^2$, with $\sigma=KV/k_BT$ and $s=\sigma/\alpha$. In the limit $\sigma\to0$ at fixed $s$, and then through order $s^2$,

$$\frac{T_x}\tau=\frac1{1+s^2/15}.$$

*Proof.* The effective field is $2KVm_z/\mu$ along $z$, so $\xi$ in (6) is replaced by $2\sigma m_z$. The damping drift is then of order $\sigma D$ and vanishes in the stated limit, while the precession term, of order $sD$, stays. The equilibrium distribution becomes uniform in the same limit. Writing $g=m_zm_+$,

$$Lm_+=-2Dm_++2isD\,g .$$

The function $g$ is an $l=2$ harmonic, so $\nabla^2g=-6g$. Precession leaves $m_z$ fixed, hence $Lg=-6Dg+2isD\,m_z^2m_+$. The part of $m_z^2m_+$ along $m_+$ is

$$\frac{\langle m_z^2|m_+|^2\rangle}{\langle|m_+|^2\rangle}=\frac{2/15}{2/3}=\frac15 .$$

The remainder has $l=3$ and affects $T_x$ only at higher order in $s$. Let $a(t)$ and $c(t)$ be the correlations of $m_+(t)$ and $g(t)$ with $m_+^*(0)$, and let $A$ and $C$ be their integrals over positive time. Initially $c(0)=\langle m_z|m_+|^2\rangle=0$. Integrating the two rate equations,

$$-a(0)=-2DA+2isDC,\qquad 0=-6DC+\tfrac25isDA .$$

The second gives $C=isA/15$. The first becomes $a(0)=2DA(1+s^2/15)$, and $T_x=A/a(0)$. ∎

**Proposition 3 (strong easy plane).** If $\sigma<0$, $|\sigma|\gg1$ and $\alpha\sqrt{2|\sigma|}\ll1$, then to leading order

$$T_x=\tau\alpha\sqrt{\pi/|\sigma|}.$$

*Proof.* The distribution $e^{-|\sigma|m_z^2}$ is nearly Gaussian, with variance $1/(2|\sigma|)$. The azimuth turns at the rate $2\sigma Dm_z/\alpha$, whose root mean square is $\omega_r=D\sqrt{2|\sigma|}/\alpha$. The damping drift relaxes $m_z$ at the rate $2|\sigma|D$. The ratio of this rate to $\omega_r$ is $\alpha\sqrt{2|\sigma|}\ll1$, so $m_z$ is nearly constant while the azimuth loses memory. Averaging over the Gaussian rates gives the correlation $e^{-\omega_r^2t^2/2}$, and

$$T_x=\sqrt{\frac\pi2}\frac1{\omega_r}=\frac\alpha{2D}\sqrt{\frac\pi{|\sigma|}} .\qquad∎$$

In this limit the decay is Gaussian, not exponential. Its time scale comes from a spread of precession rates between members of the ensemble, not from rotational diffusion.

**Proposition 4 (read current).** Let a current $I$ add the torque $-\gamma a\,\mathbf m\times(\mathbf m\times\mathbf p)$ to (1), with $\mathbf p$ a fixed unit vector, $a=\hbar\eta I/(2e\mu)$, and an efficiency $\eta$ independent of angle. In an otherwise isotropic magnet,

$$\langle\mathbf m\cdot\mathbf p\rangle=\coth\kappa-\frac1\kappa,\qquad \kappa=\frac{\hbar\eta I}{2e\alpha k_BT}.$$

*Proof.* The torque is that of a field $a\,\mathbf m\times\mathbf p$. Put this into (2) and use $\mathbf m\times[\mathbf m\times(\mathbf m\times\mathbf p)]=-\mathbf m\times\mathbf p$. The drift is $\gamma'a\,\mathbf p_t+\alpha\gamma'a\,\mathbf m\times\mathbf p$, where $\mathbf p_t$ is the tangent part of $\mathbf p$. The second term rotates $\mathbf m$ about $\mathbf p$ and leaves an axially symmetric distribution unchanged. The first equals the damping drift $\alpha\gamma'B\mathbf p_t$ of a field $B=a/\alpha$. By Lemma 3 the stationary density is $\propto e^{\kappa\,\mathbf m\cdot\mathbf p}$ with $\kappa=\mu a/(\alpha k_BT)$. The mean is

$$\frac{\int_{-1}^1xe^{\kappa x}dx}{\int_{-1}^1e^{\kappa x}dx}=\frac d{d\kappa}\ln\frac{2\sinh\kappa}\kappa=\coth\kappa-\frac1\kappa .\qquad∎$$

## A free layer of 20 nm diameter

Consider a disc of diameter 20 nm and thickness 1.5 nm, with $M_s=1000$ kA/m, $\alpha=0.01$ and $T=300$ K. These are rough values in the regime of a CoFeB free layer in a magnetic tunnel junction. The volume is $(\pi/4)(20)^2(1.5)=471.2$ nm³, so $\mu=4.712\times10^{-19}$ A m², or about $5.08\times10^4$ Bohr magnetons. With $k_BT=4.142\times10^{-21}$ J,

$$\tau=\frac{1.0001\times4.712\times10^{-19}}{2(0.01)(1.7609\times10^{11})(4.142\times10^{-21})}\ \text{s}=32.3\ \text{ns}.$$

The correlation is 0.73 after 10 ns and 0.045 after 100 ns. If a random bit is the sign of one component, two bits taken 10 ns apart still have a correlation of 0.57, so they are far from independent. Halving the diameter at fixed thickness, $M_s$, $\alpha$ and $T$ quarters the moment and gives 8.1 ns. Raising only $T$ to 350 K gives 27.7 ns.

**Compensation.** In a real layer of this kind, perpendicular interface anisotropy can offset the shape anisotropy. Without that offset, a spheroid of the same aspect ratio and volume has $KV/k_BT=-60$. Proposition 3 then gives an in-plane time of 0.074 ns, and a numerical solution of the Fokker–Planck equation gives 0.077 ns. This is about 400 times shorter than the isotropic result. With the demagnetizing factor of the disc itself, $KV/k_BT$ is about $-54$ and the time is 0.081 ns, so the conclusion is the same.

To reach $|\sigma|=\alpha=0.01$, the two anisotropies must cancel to $0.01/60=1.7\times10^{-4}$ of the shape term. If the interface energy per area and the demagnetizing factors are held fixed, the thickness must be right to the same fraction, about 0.0003 nm. That is far less than an atomic diameter, so choosing a nominal thickness does not by itself secure isotropy.

The damage depends on which component is read. The numerical solution gives:

| $KV/k_BT$ | $T_x/\tau$ | $T_z/\tau$ |
|---|---|---|
| 0.01 | 0.936 | 1.004 |
| 0.1 | 0.221 | 1.041 |
| 1 | 0.019 | 1.528 |

Proposition 2 gives 0.9375 in the first row. In the second row $s=10$, and it would give 0.13, outside its range. Precession about $z$ does not change $m_z$, so $T_z$ escapes the dephasing that makes $T_x$ collapse. In the table it departs strongly from $\tau$ only in the last row, where the anisotropy energy equals $k_BT$. A junction that reads $m_z$ thus tolerates a residual anisotropy about $z$ much better, provided that no appreciable field or anisotropy acts along another axis. That proviso is demanding for a real disc. If the outline is slightly elliptical, an axis ratio of 1.01 (0.2 nm in diameter) gives an in-plane shape anisotropy of about $0.08\,k_BT$. This lowers $T_z/\tau$ to 0.22 when the anisotropy about $z$ is fully compensated, and to 0.47 when $KV/k_BT=0.1$ remains. An axis ratio of 1.002 already gives 0.85 in the compensated case.

**Stray field and read current.** A field of 0.05 mT along $z$ has $\xi=0.0057$, yet turns the transverse components by 0.28 rad in one $\tau$. Proposition 1 gives $T_x/\tau=1/(1+0.284^2)=0.925$, as does the numerical solution.

For $\eta=0.6$, $\kappa=1$ is reached at only 0.21 µA, where $\langle\mathbf m\cdot\mathbf p\rangle=0.31$. A tenth of that current leaves a bias of 0.033. Low damping lengthens the memory and also makes the magnet easier to bias, since $\kappa\propto1/\alpha$ at fixed current.

**Rigid moment and white noise.** For a rough exchange stiffness of 15 pJ/m, the lowest non-uniform modes of the disc have an exchange field $B_{ex}=1.02$ T. By equipartition each lowers the mean moment by the fraction $k_BT/(\mu B_{ex})$. The two degenerate modes together remove 1.7%. Each higher mode removes less, but there are many of them. In the same continuum estimate, cut off at a wavelength of 0.5 nm, all modes that are uniform through the thickness together remove about 8%. Modes that vary through the thickness remove about 6% more, a figure that shifts by one to two percentage points if the cutoff is moved by 0.1 nm. This classical total of roughly 14% is an overestimate. Equipartition holds only for modes with $\hbar\gamma B_{ex}\ll k_BT$. Here the magnon energy reaches $k_BT$ at a wavelength of 2.3 nm and is about $21\,k_BT$ at the cutoff. If each magnon lowers the moment by $\hbar\gamma$ and the modes have Bose occupation, the two groups remove about 5.7% and 0.7%. That is about 6% in all, and it does not change for cutoffs between 0.4 and 1 nm. A measured moment at the working temperature already contains this loss. The quantum time of the bath, $\hbar/k_BT=25.5$ fs, is about a million times shorter than $\tau$, which supports classical noise on the time scale of the decay. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
SIMULATION (time in units of predicted tau)
alpha=0.2, t=0.5: C=0.606, exp=0.607
alpha=0.2, t=1.0: C=0.368, exp=0.368
alpha=0.2, t=1.5: C=0.225, exp=0.223
alpha=1.0, t=0.5: C=0.607, exp=0.607
alpha=1.0, t=1.0: C=0.370, exp=0.368
alpha=1.0, t=1.5: C=0.223, exp=0.223
mean m_z, field xi=2: 0.538
mean m_z, spin torque kappa=2: 0.537
coth(2)-1/2: 0.537
EXAMPLE
diameter: 20 nm, thickness: 1.5 nm
Ms: 1000 kA/m, alpha: 0.01, T: 300 K
gamma: 1.7609e+11 rad/(s T)
volume: 471.2 nm^3
moment: 4.712e-19 A m^2 = 5.081e+04 Bohr magnetons
kT: 4.142e-21 J
D: 1.548e+07 1/s
tau: 32.31 ns
correlation after 10 ns: 0.734
correlation after 100 ns: 0.045
tau at diameter 10 nm: 8.08 ns
tau at 350 K, same Ms and alpha: 27.69 ns
NEGLECTED: residual anisotropy (integral time / tau)
KV/kT=0.01: K=87.9 J/m^3, m_x 0.9364, m_z 1.0040
KV/kT=0.1: K=879 J/m^3, m_x 0.2213, m_z 1.0410
KV/kT=1.0: K=8.79e+03 J/m^3, m_x 0.0188, m_z 1.5280
weak formula at KV/kT=alpha: 0.9375
NEGLECTED: shape anisotropy if not compensated
spheroid factor Nz: 0.893
shape KV/kT: -60.0
in-plane integral time: 0.0768 ns
dephasing formula: 0.0740 ns
allowed mismatch for KV/kT=alpha: 1.67e-04 of shape term
NEGLECTED: stray field
field: 0.05 mT, moment*B/kT: 0.00569
turn in tau: 0.284 rad, m_x time / tau: 0.9252
NEGLECTED: read current, non-uniform modes, quantum bath
spin-torque efficiency: 0.6
current for kappa=1: 0.210 uA, mean m_z 0.313
mean m_z at a tenth of it: 0.0333
exchange stiffness: 15 pJ/m
exchange field of lowest non-uniform mode: 1.017 T
moment lost to its two modes: 1.73 percent
hbar/kT: 25.5 fs
```
